# Why Doping Moves the Built-In Potential but Hardly the Schottky Barrier: test program

```python
"""
Result under test: in a metal / thin layer / n-type semiconductor contact,
    barrier = barrier0 - Qd / Ctot,   built-in potential = barrier - xi,
so doping moves the built-in potential through xi = kT ln(Nc/N), but moves
the barrier only through the small depletion charge Qd.
Symbols: N donor density; Nc effective density of conduction-band states;
xi = Ec - EF in the bulk; Ci = layer permittivity / thickness;
D = interface states per area and eV; Ctot = Ci + e^2 D;
barrier0 = barrier without depletion charge; Vbi = built-in potential.
SI units inside; energies in eV, numerically equal to potentials in V.
The formulas are compared with a finite-volume Poisson solution.
"""
import numpy as np
from scipy.constants import e as q, k as kB, epsilon_0, hbar, m_e, pi
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar

# Rough typical inputs: high-work-function metal on n-type silicon
WORK_FUNCTION, AFFINITY, NEUTRALITY = 5.00, 4.05, 0.75   # eV
GAP, DONOR_DEPTH = 1.12, 0.045                         # eV
EPS_S, EPS_I = 11.7 * epsilon_0, 4.0 * epsilon_0
THICKNESS = 0.5e-9                                     # m
STATES = 1e18                                          # 1/(eV m^2)
NC300, NV300 = 2.8e25, 2.7e25                          # 1/m^3
LIGHT_MASS, HEAVY_MASS = 0.19, 0.98                    # units of m_e
VT300 = kB * 300.0 / q


def bulk_xi(N, T=300.0):
    return kB * T / q * np.log(NC300 * (T / 300.0) ** 1.5 / N)


def total_capacitance(states=STATES, thickness=THICKNESS):
    return EPS_I / thickness + q * states


def barrier_without_depletion(states=STATES, thickness=THICKNESS):
    S = EPS_I / thickness / total_capacitance(states, thickness)
    return S * (WORK_FUNCTION - AFFINITY) + (1 - S) * NEUTRALITY


def depletion_charge(N, vbi, T=300.0):
    vt = kB * T / q
    return np.sqrt(2 * EPS_S * q * N * (vbi + vt * np.expm1(-vbi / vt)))


def formula_barrier(N, states=STATES, thickness=THICKNESS, T=300.0):
    xi = bulk_xi(N, T)
    start = barrier_without_depletion(states, thickness)
    ctot = total_capacitance(states, thickness)
    return brentq(lambda b: b - start + depletion_charge(N, b - xi, T) / ctot,
                  xi, start, xtol=1e-14)


def poisson_barrier(N, states=STATES, thickness=THICKNESS, T=300.0, sheet=0.0):
    """Barrier from Poisson's equation in the whole structure.
    u is the local vacuum level minus its value in the semiconductor bulk.
    Only the two end values and the local charge laws are supplied."""
    vt, xi = kB * T / q, bulk_xi(N, T)
    debye = np.sqrt(EPS_S * vt / (q * N))
    face = 4                                           # index of the interface
    x = np.concatenate((np.linspace(-thickness, 0, face + 1)[:-1],
                        np.linspace(0, 25 * debye, 2501)))
    h = np.diff(x)
    in_layer = np.arange(h.size) < face
    g = np.where(in_layer, EPS_I, EPS_S) / h
    width = np.zeros(x.size)                           # semiconductor cell width
    width[:-1] += np.where(in_layer, 0, h / 2)
    width[1:] += np.where(in_layer, 0, h / 2)
    u = np.zeros(x.size)
    u[0] = WORK_FUNCTION - AFFINITY - xi
    for _ in range(300):
        charge = -q * N * width * np.expm1(-u / vt)
        slope = q * N * width * np.exp(-u / vt) / vt
        charge[face] += q * states * (u[face] + xi - NEUTRALITY) + sheet
        slope[face] += q * states
        residual = (g[:-1] * (u[1:-1] - u[:-2]) + g[1:] * (u[1:-1] - u[2:])
                    + charge[1:-1])
        bands = np.zeros((3, x.size - 2))
        bands[0, 1:] = -g[1:-1]
        bands[1] = g[:-1] + g[1:] + slope[1:-1]
        bands[2, :-1] = -g[1:-1]
        step = solve_banded((1, 1), bands, -residual)
        u[1:-1] += step
        if np.max(np.abs(step)) < 1e-9:
            return u[face] + xi
    raise RuntimeError("Poisson iteration did not converge")


# 1. Closed formula against Poisson solution; tolerance covers mesh error
cases = [(N, D, THICKNESS, 300.0) for N in (1e21, 1e22, 1e23, 1e24)
         for D in (0.0, STATES)]
cases += [(1e21, 0.0, 5e-9, 300.0), (1e23, 0.0, 5e-9, 300.0),
          (1e21, STATES, THICKNESS, 400.0), (1e23, STATES, THICKNESS, 400.0)]
worst = max(abs(poisson_barrier(*c) - formula_barrier(*c)) for c in cases)
assert worst < 1e-5

# 2. Charge of a constant density of states at finite temperature is linear
b16 = formula_barrier(1e22)
fermi_minus_neutral = NEUTRALITY - b16
filled = quad(lambda E: 1 / (1 + np.exp((E - fermi_minus_neutral) / VT300)),
              -1, 1, epsabs=1e-12, limit=200)[0]
assert abs((filled - 1.0) - fermi_minus_neutral) < 1e-9

# 3. Charge needed to move the barrier: add a fixed sheet charge
ctot = total_capacitance()
v16 = b16 - bulk_xi(1e22)
q16 = depletion_charge(1e22, v16)
cd16 = -EPS_S * q * 1e22 * np.expm1(-v16 / VT300) / q16
added = 0.05 * ctot
response = poisson_barrier(1e22, sheet=added) - poisson_barrier(1e22)
assert abs(response * (ctot + cd16) / (-added) - 1) < 1e-3

# 4. Slopes with respect to ln N, from differences of Poisson solutions
def numerical_slope(N, states):
    a = 0.1
    return (poisson_barrier(N * np.exp(a), states)
            - poisson_barrier(N * np.exp(-a), states)) / (2 * a)


def formula_slope(N, states):
    v = formula_barrier(N, states) - bulk_xi(N)
    charge = depletion_charge(N, v)
    cd = -EPS_S * q * N * np.expm1(-v / VT300) / charge
    return -(charge / 2 + cd * VT300) / (total_capacitance(states) + cd)


for N in (1e22, 1e23):
    for D in (0.0, STATES):
        assert abs(numerical_slope(N, D) / formula_slope(N, D) - 1) < 2e-3

# 5. Doping at which the built-in potential stops rising in this model
# (full ionization, Boltzmann statistics; incomplete ionization moves it)
def turning_doping(states):
    b = barrier_without_depletion(states) - 2 * VT300
    target = 2 * VT300 * total_capacitance(states)
    return 10 ** brentq(lambda p: depletion_charge(10 ** p, b - bulk_xi(10 ** p))
                        - target, 21, 25)


turn_free, turn_states = turning_doping(0.0), turning_doping(STATES)
for N, D in ((turn_free, 0.0), (turn_states, STATES)):
    assert abs(numerical_slope(N, D) + VT300) < 3e-3 * VT300
    top = poisson_barrier(N, D) - bulk_xi(N)
    for factor in (1 / 1.5, 1.5):
        assert top > poisson_barrier(N * factor, D) - bulk_xi(N * factor)

# 6. Control: same doping change with different layers and state densities
def shifts(states=STATES, thickness=THICKNESS, T=300.0):
    db = (poisson_barrier(1e23, states, thickness, T)
          - poisson_barrier(1e21, states, thickness, T))
    return db, db - bulk_xi(1e23, T) + bulk_xi(1e21, T)


main, free, thick, hot = (shifts(), shifts(0.0), shifts(0.0, 5e-9),
                          shifts(T=400.0))
assert abs(main[0]) < 0.1 * main[1]
assert abs(free[0]) < 0.3 * free[1]
assert abs(thick[0]) > abs(thick[1]) and thick[1] < 0

# 7. Neglected effects
table = {}
for N in (1e21, 1e22, 1e23, 1e24):
    b = formula_barrier(N)
    v = b - bulk_xi(N)
    table[N] = (b, v, depletion_charge(N, v))


def image_lowering(N):
    return np.sqrt(q * table[N][2] / EPS_S / (4 * pi * EPS_S))


field17 = table[1e23][2] / EPS_S
peak = minimize_scalar(lambda x: field17 * x * 1e-9
                       - q * 1e23 * (x * 1e-9) ** 2 / (2 * EPS_S)
                       + q / (16 * pi * EPS_S * x * 1e-9),
                       bounds=(0.2, 10), method="bounded")
assert abs(peak.fun / image_lowering(1e23) - 1) < 0.02


def tunnel_energy(N, mass):
    return hbar / 2 * np.sqrt(N / (mass * m_e * EPS_S))  # eV


def tunnel_depth(N, mass):
    """Semiclassical estimate of the most probable tunnelling energy,
    given as a depth below the barrier top. Only an order of magnitude
    at 1e17 cm-3; at 1e15 cm-3 most electrons pass over the top."""
    return table[N][1] * np.tanh(tunnel_energy(N, mass) / VT300) ** 2


def crossing_exponent(fraction, N, mass):
    v = table[N][1]
    w = np.sqrt(2 * EPS_S * v / (q * N))
    end = 1 - np.sqrt(fraction)
    integral = quad(lambda s: np.sqrt(max((1 - s) ** 2 - fraction, 0.0)),
                    0, end, epsabs=1e-12, limit=200)[0]
    return (v * fraction / VT300
            + 2 * w * np.sqrt(2 * mass * m_e * q * v) / hbar * integral)


best = minimize_scalar(crossing_exponent, args=(1e23, LIGHT_MASS),
                       bounds=(0.8, 0.9999), method="bounded",
                       options={"xatol": 1e-8})
assert abs((1 - best.x) * table[1e23][1]
           - tunnel_depth(1e23, LIGHT_MASS)) < 1e-4


def degeneracy_shift(N):
    def density(eta):
        return 4 / np.sqrt(pi) * quad(
            lambda t: t * t / (1 + np.exp(t * t - eta)), 0, 10,
            epsabs=1e-13, limit=200)[0]
    eta = brentq(lambda z: density(z) / (N / NC300) - 1, -15, 3)
    return VT300 * (eta - np.log(N / NC300))


def ionized_fraction(N):
    r = N / NC300 * np.exp(DONOR_DEPTH / VT300)
    return (np.sqrt(1 + 8 * r) - 1) / (4 * r)


p_bulk = NV300 * np.exp(-(GAP - bulk_xi(1e21)) / VT300)
with_holes = np.sqrt(2 * EPS_S * q * quad(
    lambda u: -1e21 * np.expm1(-u / VT300) + p_bulk * np.expm1(u / VT300),
    0, table[1e21][1], limit=200)[0])
hole_percent = 100 * (with_holes / table[1e21][2] - 1)

# Printed numbers
ci = EPS_I / THICKNESS
print(f"Metal work function: {WORK_FUNCTION:.2f} eV")
print(f"Electron affinity: {AFFINITY:.2f} eV")
print(f"Neutrality level below Ec: {NEUTRALITY:.2f} eV")
print(f"Gap: {GAP:.2f} eV; donor depth: {DONOR_DEPTH:.3f} eV")
print(f"Relative permittivity, silicon: {EPS_S/epsilon_0:.1f}")
print(f"Relative permittivity, layer: {EPS_I/epsilon_0:.1f}")
print(f"Layer thickness: {THICKNESS*1e9:.1f} nm")
print(f"Interface states: {STATES*1e-4:.1e} /(eV cm2)")
print(f"Nc: {NC300*1e-6:.1e} cm-3; Nv: {NV300*1e-6:.1e} cm-3")
print(f"kT at 300 K: {VT300*1e3:.2f} meV")
print(f"Layer capacitance Ci: {ci*100:.2f} uF/cm2")
print(f"State capacitance e^2 D: {q*STATES*100:.2f} uF/cm2")
print(f"Total Ctot: {ctot*100:.2f} uF/cm2; S = {ci/ctot:.3f}")
print(f"Depletion capacitance, 1e16 cm-3: {cd16*100:.4f} uF/cm2")
print(f"Barrier without depletion charge: {barrier_without_depletion():.4f} eV")
for N, (b, v, charge) in table.items():
    print(f"N = {N*1e-6:.0e} cm-3: xi = {bulk_xi(N):.4f} eV")
    print(f"  barrier = {b:.4f} eV; Vbi = {v:.4f} V")
    print(f"  Qd/e = {charge/q*1e-4:.3e} cm-2; Qd/(eN) = {charge/(q*N)*1e9:.1f} nm")
decade = VT300 * np.log(10)
print(f"Change of xi per decade of doping: {-decade*1e3:.2f} meV")
print(f"Charge/e to move barrier that far: {ctot*decade/q*1e-4:.2e} cm-2")
print(f"Same without states: {ci*decade/q*1e-4:.2e} cm-2")
print(f"Qd/e change, 1e16 to 1e17: {(table[1e23][2]-q16)/q*1e-4:.2e} cm-2")
print("Shifts without holes, doping 1e15 to 1e17 cm-3 (barrier meV, Vbi mV):")
for name, pair in (("example", main), ("no states", free),
                   ("no states, 5 nm layer", thick), ("example at 400 K", hot)):
    print(f"  {name}: {pair[0]*1e3:.2f}, {pair[1]*1e3:.2f}")
print(f"Vbi maximum, no states: N = {turn_free*1e-6:.2e} cm-3")
print(f"Vbi maximum, with states: N = {turn_states*1e-6:.2e} cm-3")
print(f"Largest formula-Poisson difference: {worst*1e6:.2f} ueV")
for N in (1e21, 1e23, 1e24):
    print(f"Image lowering without layer, {N*1e-6:.0e} cm-3: {image_lowering(N)*1e3:.1f} meV")
for N in (1e21, 1e23, 1e24):
    print(f"Tunnel depth, {N*1e-6:.0e} cm-3, masses 0.19/0.98: "
          f"{tunnel_depth(N, LIGHT_MASS)*1e3:.2f}/"
          f"{tunnel_depth(N, HEAVY_MASS)*1e3:.2f} meV")
for N in (1e23, 1e24):
    print(f"EF shift by degeneracy, {N*1e-6:.0e} cm-3: "
          f"{degeneracy_shift(N)*1e3:.3f} meV")
f17 = ionized_fraction(1e23)
print(f"Ionized donors (ground state only), 1e17 cm-3: {100*f17:.1f} %")
print(f"  resulting rise of xi: {-VT300*np.log(f17)*1e3:.2f} meV")
print(f"Hole addition to Qd, with states, 1e15 cm-3: {hole_percent:.2f} %")
print(f"Peak silicon field, 1e17 cm-3: {field17*1e-8:.3f} MV/cm")
layer_drop = WORK_FUNCTION - AFFINITY - table[1e23][0]
print(f"Layer drop, 1e17 cm-3: {layer_drop:.4f} V")
print(f"Layer field, 1e17 cm-3: {layer_drop/THICKNESS*1e-8:.2f} MV/cm")
print("ALL CHECKS PASSED")
```

Printed output:

```
Metal work function: 5.00 eV
Electron affinity: 4.05 eV
Neutrality level below Ec: 0.75 eV
Gap: 1.12 eV; donor depth: 0.045 eV
Relative permittivity, silicon: 11.7
Relative permittivity, layer: 4.0
Layer thickness: 0.5 nm
Interface states: 1.0e+14 /(eV cm2)
Nc: 2.8e+19 cm-3; Nv: 2.7e+19 cm-3
kT at 300 K: 25.85 meV
Layer capacitance Ci: 7.08 uF/cm2
State capacitance e^2 D: 16.02 uF/cm2
Total Ctot: 23.11 uF/cm2; S = 0.307
Depletion capacitance, 1e16 cm-3: 0.0379 uF/cm2
Barrier without depletion charge: 0.8113 eV
N = 1e+15 cm-3: xi = 0.2647 eV
  barrier = 0.8107 eV; Vbi = 0.5460 V
  Qd/e = 8.202e+10 cm-2; Qd/(eN) = 820.2 nm
N = 1e+16 cm-3: xi = 0.2052 eV
  barrier = 0.8094 eV; Vbi = 0.6042 V
  Qd/e = 2.735e+11 cm-2; Qd/(eN) = 273.5 nm
N = 1e+17 cm-3: xi = 0.1457 eV
  barrier = 0.8050 eV; Vbi = 0.6594 V
  Qd/e = 9.051e+11 cm-2; Qd/(eN) = 90.5 nm
N = 1e+18 cm-3: xi = 0.0861 eV
  barrier = 0.7908 eV; Vbi = 0.7046 V
  Qd/e = 2.963e+12 cm-2; Qd/(eN) = 29.6 nm
Change of xi per decade of doping: -59.53 meV
Charge/e to move barrier that far: 8.58e+12 cm-2
Same without states: 2.63e+12 cm-2
Qd/e change, 1e16 to 1e17: 6.32e+11 cm-2
Shifts without holes, doping 1e15 to 1e17 cm-3 (barrier meV, Vbi mV):
  example: -5.71, 113.35
  no states: -20.28, 98.77
  no states, 5 nm layer: -175.70, -56.65
  example at 400 K: -5.41, 153.33
Vbi maximum, no states: N = 5.25e+17 cm-3
Vbi maximum, with states: N = 6.19e+18 cm-3
Largest formula-Poisson difference: 0.02 ueV
Image lowering without layer, 1e+15 cm-3: 12.5 meV
Image lowering without layer, 1e+17 cm-3: 41.5 meV
Image lowering without layer, 1e+18 cm-3: 75.1 meV
Tunnel depth, 1e+15 cm-3, masses 0.19/0.98: 0.13/0.02 meV
Tunnel depth, 1e+17 cm-3, masses 0.19/0.98: 15.07/2.96 meV
Tunnel depth, 1e+18 cm-3, masses 0.19/0.98: 141.16/30.77 meV
EF shift by degeneracy, 1e+17 cm-3: 0.033 meV
EF shift by degeneracy, 1e+18 cm-3: 0.326 meV
Ionized donors (ground state only), 1e17 cm-3: 96.2 %
  resulting rise of xi: 0.99 meV
Hole addition to Qd, with states, 1e15 cm-3: 0.43 %
Peak silicon field, 1e17 cm-3: 0.140 MV/cm
Layer drop, 1e17 cm-3: 0.1450 V
Layer field, 1e17 cm-3: 2.90 MV/cm
ALL CHECKS PASSED
```
